# Resistive supply impedance from matched decoupling damping

A die draws its current from two branches: an inductive path from the supply and a decoupling capacitor on the chip. With suitable series resistances the two branches together present the load with a pure resistance. This tutorial derives the necessary and sufficient conditions, the response to an arbitrary load current, and the lower bound on peak impedance that the matched network attains.

## 1. Circuit, premises and sign conventions

An ideal source of constant voltage $V_0$ feeds the die node through a resistance $R_1$ in series with an inductance $L$. From the die node to ground runs a capacitance $C$ in series with a resistance $R_2$. The load draws a prescribed current $i(t)$ from the die node to ground.

The premises are:

1. The elements are lumped and linear, and their values depend neither on time nor on frequency.
2. $R_1$, $R_2$, $L$ and $C$ are positive.
3. $R_1$ contains the whole series resistance of the supply path, and $R_2$ the whole series resistance of the capacitor branch.

The die voltage is $v(t)$, and the droop is

$$d(t)=V_0-v(t).$$

The supply current $i_L$ is positive towards the die node. The capacitor current $i_C$ is positive when the capacitor branch delivers current to that node. Kirchhoff's current law then reads

$$i=i_L+i_C .$$

For the impedance seen by the load, the constant source is set to zero, so that the supply path also ends at ground. The two branches are then in parallel. In the Laplace domain, for a circuit without initial stored energy in its deviations from equilibrium, the droop is $D(s)=Z(s)\,I_{\mathrm{load}}(s)$. At angular frequency $\omega$ one sets $s=j\omega$.

Two combinations of $L$ and $C$ recur throughout:

$$R_0=\sqrt{\frac{L}{C}},\qquad \tau=\sqrt{LC}.$$

They satisfy $R_0C=\tau$ and $L/R_0=\tau$.

## 2. The impedance of the two branches

The supply branch has impedance $R_1+sL$ and the capacitor branch $R_2+1/(sC)$. Their parallel combination is

$$Z(s)=\frac{(R_1+sL)\left(R_2+\dfrac{1}{sC}\right)}{R_1+R_2+sL+\dfrac{1}{sC}} .$$

Multiplying numerator and denominator by $sC$ gives a ratio of polynomials:

$$Z(s)=\frac{(R_1+sL)(1+sR_2C)}{1+s(R_1+R_2)C+s^2LC}.$$

At $s=j\omega$ with $\omega>0$, the imaginary part of the denominator is $\omega(R_1+R_2)C$, which is positive. The denominator therefore has no zero at a real frequency.

The two ends of the frequency axis follow directly:

$$Z\to R_1\quad(\omega\to0),\qquad Z\to R_2\quad(\omega\to\infty).$$

At low frequency the load sees the supply resistance, and at high frequency it sees the resistance of the capacitor branch.

## 3. Conditions for a constant resistance

Suppose that $Z(j\omega)=R$ at every $\omega>0$, with $R$ independent of frequency. Then

$$(R_1+sL)(1+sR_2C)=R\left[1+s(R_1+R_2)C+s^2LC\right]$$

holds at infinitely many values of $s$. Two polynomials of finite degree that agree at infinitely many points are identical, so their coefficients can be compared one power at a time.

**Power $s^0$.** The constant terms give $R_1=R$.

**Power $s^2$.** The equation $LR_2C=RLC$ gives $R_2=R$.

**Power $s^1$.** The equation is

$$L+R_1R_2C=R(R_1+R_2)C .$$

With $R_1=R_2=R$ it becomes $L+R^2C=2R^2C$, hence $L=R^2C$.

The necessary conditions are therefore

$$\boxed{R_1=R_2=R=\sqrt{\frac{L}{C}}}$$

They are also sufficient. Under them $L/R=RC=\tau$, so the numerator is $R(1+s\tau)(1+s\tau)$. The denominator is $1+2s\tau+s^2\tau^2=(1+s\tau)^2$. The quotient is

$$Z(s)=\frac{R(1+s\tau)^2}{(1+s\tau)^2}=R .$$

Equal resistances alone do not suffice. For $R_1=R_2=r$, subtracting $r$ from the impedance leaves

$$Z(s)-r=\frac{L/C-r^2}{2r+sL+1/(sC)} .$$

The numerator vanishes when $r=R_0$. For any other positive $r$ a frequency-dependent part remains.

## 4. Response to an arbitrary load current

The impedance has lost both of its poles by cancellation, but the inductor and the capacitor still store energy. A derivation in the time domain shows what becomes of these internal states.

Let $v_C$ be the voltage across the capacitance itself. The circuit equations for $R_1=R_2=R$ are

$$d=Ri_L+L\frac{di_L}{dt},\qquad v=v_C-Ri_C,\qquad C\frac{dv_C}{dt}=-i_C .$$

Define the combination

$$w=V_0-v_C-Ri_L .$$

The second circuit equation, with $i_C=i-i_L$, gives the droop in terms of $w$:

$$d=V_0-v_C+R(i-i_L)=w+Ri .$$

Inserting this in the first circuit equation yields

$$L\frac{di_L}{dt}=w+R(i-i_L).$$

Now differentiate $w$ and use the equations for $v_C$ and $i_L$:

$$\frac{dw}{dt}=\frac{i-i_L}{C}-\frac{R}{L}\left[w+R(i-i_L)\right].$$

The matching condition makes $R^2/L=1/C$. The terms in $i-i_L$ cancel, and with $R/L=1/\tau$ there remains

$$\frac{dw}{dt}=-\frac{w}{\tau},\qquad w(t)=w(0)\,e^{-t/\tau}.$$

The load current does not appear in this equation, so no load waveform can excite $w$. For a bounded, piecewise continuous load current, $i_L$ and $v_C$ are continuous, and so is $w$. The solution therefore also holds across jumps of the load.

Let the circuit be in equilibrium at $t=0$ with a constant load current $I_0$. Then $i_L=I_0$, $i_C=0$ and $v_C=V_0-RI_0$. These values give $w(0)=0$, hence $w(t)=0$ at all later times, and

$$\boxed{d(t)=R\,i(t)}$$

The droop follows the load current at every instant. If the load current stays between zero and $I$, the droop stays between zero and $IR$, whatever the order and timing of the load changes.

If the circuit does not start in equilibrium, the droop contains the additional term $w(0)e^{-t/\tau}$. This term decays without changing sign, so it does not ring either.

## 5. The load step and the sharing of current

Let the load current jump from $I_0$ to $I_0+I$ at $t=0$. The previous result gives an additional droop of

$$\Delta d=IR\qquad(t>0).$$

The die voltage moves to its new value at once and stays there. It shows neither overshoot nor recovery.

The two branches nevertheless exchange current. With $w=0$ the inductor equation becomes

$$\tau\frac{di_L}{dt}=i-i_L .$$

Its solution with $i_L(0)=I_0$, together with the current law, is

$$i_L=I_0+I\left(1-e^{-t/\tau}\right),\qquad i_C=I\,e^{-t/\tau}.$$

Immediately after the step the capacitor branch supplies the whole increment. The supply path then takes it over with time constant $\tau$. The condition $w=0$ also gives $v_C=V_0-Ri_L$, so the additional droop can be traced along either branch:

| Branch | Resistive part | Reactive part | Sum |
|---|---|---|---|
| Supply path | $IR(1-e^{-t/\tau})$ | $IRe^{-t/\tau}$ across $L$ | $IR$ |
| Capacitor branch | $IRe^{-t/\tau}$ | $IR(1-e^{-t/\tau})$ lost by $C$ | $IR$ |

In each branch the reactive part makes up what the resistive part lacks. The charge delivered by the capacitor is

$$Q=\int_0^\infty I e^{-t/\tau}\,dt=I\tau=C\,(IR),$$

which agrees with a final loss of $IR$ in capacitor voltage.

## 6. A lower bound on the peak impedance

For given $L$ and $C$, the matched network also has the smallest possible peak of $|Z(j\omega)|$ among all positive choices of $R_1$ and $R_2$. To prove this, take the frequency $\omega_0=1/\tau$. There $\omega_0L=1/(\omega_0C)=R_0$, and the reactances in the denominator cancel:

$$Z(j\omega_0)=\frac{(R_1+jR_0)(R_2-jR_0)}{R_1+R_2}.$$

The squared magnitude is

$$|Z(j\omega_0)|^2=\frac{(R_1^2+R_0^2)(R_2^2+R_0^2)}{(R_1+R_2)^2}.$$

Expanding the product and regrouping gives

$$(R_1^2+R_0^2)(R_2^2+R_0^2)=R_0^2(R_1+R_2)^2+(R_1R_2-R_0^2)^2 .$$

Therefore

$$|Z(j\omega_0)|^2=R_0^2+\left(\frac{R_1R_2-R_0^2}{R_1+R_2}\right)^2\ge R_0^2 .$$

No choice of resistances brings the peak below $R_0$. A peak equal to $R_0$ requires $R_1R_2=R_0^2$. It also requires $R_1\le R_0$ and $R_2\le R_0$, because these resistances are the limits of $Z$ at low and high frequency. The three conditions together force $R_1=R_2=R_0$.

For a prescribed upper limit $R_t$ on the impedance magnitude, the bound demands $R_0\le R_t$, or

$$C\ge\frac{L}{R_t^2}.$$

At fixed inductance, halving the impedance limit quadruples the smallest permitted capacitance.

## 7. Equal resistances below the matched value

Consider $R_1=R_2=\rho R_0$ with $0<\rho<1$. With $sL=R_0s\tau$ and $1/(sC)=R_0/(s\tau)$, the expression for $Z-r$ in Section 3 becomes

$$\frac{Z(s)}{R_0}=\rho+\frac{(1-\rho^2)\,s\tau}{1+2\rho s\tau+s^2\tau^2}.$$

A load step from zero to $I$ has the transform $I/s$. Write $\nu=\sqrt{1-\rho^2}$. The denominator is $(s\tau+\rho)^2+\nu^2$, and the inverse transform is

$$\frac{d(t)}{IR_0}=\rho+\nu\,e^{-\rho t/\tau}\sin\frac{\nu t}{\tau}.$$

The sine term is a damped oscillation: this network rings. Setting the derivative to zero gives $\tan(\nu t/\tau)=\nu/\rho$. The first solution is $\nu t/\tau=\arccos\rho$, where the sine equals $\nu$. Later maxima are smaller because of the exponential factor. The largest droop after a single step is thus

$$d_{\mathrm{step}}=IR_0\left[\rho+\nu^2\exp\left(-\frac{\rho\arccos\rho}{\nu}\right)\right].$$

A repetitive load tests the resonance itself. Let the current be $i=\tfrac12I(1+\sin\omega_0t)$, which stays between zero and $I$, and let the circuit reach its periodic state. At $s\tau=j$ the impedance is real:

$$Z(j\omega_0)=R_0\,\frac{1+\rho^2}{2\rho}.$$

The mean current produces the droop $\tfrac12I\rho R_0$. The alternating part adds an amplitude $\tfrac12I\,Z(j\omega_0)$. The largest droop is their sum,

$$d_{\mathrm{res}}=IR_0\,\frac{1+3\rho^2}{4\rho}.$$

For $\rho\to1$ both $d_{\mathrm{step}}$ and $d_{\mathrm{res}}$ tend to $IR_0$, in agreement with Section 4. For $\rho\to0$ the resonant droop grows without bound.

## 8. Numerical illustration: a processor die

A processor die has 100 nF of on-chip decoupling and 10 pH of package inductance. The supply voltage is assumed to be 1 V, and the load is assumed to step from zero to 5 A. The results below belong to this model circuit.

**Matched resistance.** The condition $R=\sqrt{L/C}$ gives 10 mΩ. The supply path and the capacitor branch must each have this total series resistance.

**Time constant.** From $\tau=\sqrt{LC}$ one obtains 1 ns. The corresponding frequency $1/(2\pi\tau)$ is 159 MHz.

**Droop.** The step lowers the die voltage by $IR$ = 50 mV, which is 5 % of the supply voltage. The die voltage then remains at 0.950 V while the load current is constant.

**Current sharing.** At $t=\tau$ the supply path carries 3.16 A and the capacitor branch 1.84 A. Over the whole transient the capacitor delivers 5 nC.

**Distributed capacitor.** Let the decoupling consist of 1000 identical cells in parallel, an assumed number. Equal cells carry equal currents, so $N$ cells of capacitance $C/N$ and series resistance $NR$ are equivalent to the single branch. Each cell then has 100 pF and 10 Ω.

**Comparison with lower resistance.** Let both resistances be reduced to an assumed fraction $\rho$ = 0.2 of the matched value, or 2 mΩ each. The formulas of Section 7 give the following comparison for the same $L$, $C$ and range of load current.

| Quantity | Matched | Reduced resistances |
|---|---|---|
| Impedance at $\omega_0$ | 10 mΩ | 26 mΩ |
| Largest droop after one step | 50 mV | 46.3 mV |
| Largest droop under the sinusoidal load at $\omega_0$ | 50 mV | 70 mV |
| Final droop at constant full load | 50 mV | 10 mV |

The reduced resistances give a smaller droop after one isolated step, but a larger one when the load repeats at $\omega_0$. In the matched circuit the limit of 50 mV holds for every load waveform between zero and 5 A that starts from equilibrium.